# Kemble's uniform transmission formula below and above the barrier top: a numerical check

```python
"""Kemble's transmission T = 1/(1+exp(2 theta)).
Tests: (1) comparison transformation (Schwarzian, Wronskian, series at the top);
(2) integral solution of phi''+(s^2+2 eps)phi=0 and its three fluxes;
(3) exactness for the parabola by direct ODE integration;
(4) theta below/above the top of an asymmetric Eckart barrier by three roads;
(5) Kemble vs direct Schroedinger integration, O(hbar) error, thermal factors."""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma, expit

# ---- (1) comparison transformation, on concrete test functions
x, S = sp.symbols('x S', real=True)
smap = x + sp.sin(x)/3
d1 = smap.diff(x)
schw = smap.diff(x, 3)/d1 - sp.Rational(3, 2)*(smap.diff(x, 2)/d1)**2
f1, f2 = sp.exp(S)*sp.cos(S**2), sp.sin(3*S) + S**2
p1, p2 = [f.subs(S, smap)/sp.sqrt(d1) for f in (f1, f2)]
res = p1.diff(x, 2) - (d1**sp.Rational(3, 2)*f1.diff(S, 2).subs(S, smap) - schw*p1/2)
wr = p1*p2.diff(x) - p2*p1.diff(x) - (f1*f2.diff(S) - f2*f1.diff(S)).subs(S, smap)
for xv in (sp.Rational(-7, 10), sp.Rational(13, 10)):
    assert abs(res.subs(x, xv).evalf(30)) < 1e-20 and abs(wr.subs(x, xv).evalf(30)) < 1e-20
al, be = sp.symbols('alpha beta', real=True)
kser = x*sp.series(sp.sqrt(1 + al*x + be*x**2), x, 0, 3).removeO()   # k/(m omega/hbar)
inner = sp.expand(2*sp.integrate(sp.expand(kser), x)/x**2)
sser = sp.expand(x*sp.series(sp.sqrt(inner), x, 0, 3).removeO())
w0 = ((sser.diff(x, 3)/sser.diff(x) - sp.Rational(3, 2)*(sser.diff(x, 2)/sser.diff(x))**2)
      / (2*sser.diff(x)**2)).subs(x, 0)
assert sp.simplify(w0 - (3*be/8 - 7*al**2/32)) == 0
assert abs(quad(lambda s: np.sqrt(max(1.4 - s*s, 0)), -1.4**.5, 1.4**.5)[0] - np.pi*0.7) < 1e-7

# ---- (2) integral solution, evaluated by quadrature on a contour
gx, gw = np.polynomial.legendre.leggauss(16)
def panels(a, b, n):
    e = np.linspace(a, b, n + 1)
    h = (b - a)/n/2
    return ((e[:-1] + h)[:, None] + h*gx).ravel(), np.tile(h*gw, n)

def f_integrals(s, eps):
    """f, f', f'' from int t^(-1/2-i eps) exp(i t^2/4 + i s t) dt."""
    d = np.exp(1j*np.pi/4)
    v, wv = panels(-80, 0, 200)                 # t = e^v tames the origin
    if s > 0:
        r, wt = panels(1, 30, 200)
        t = np.r_[d*np.exp(v), d*r]
        dt = np.r_[d*np.exp(v)*wv, d*wt]
    else:                                       # real axis to the saddle, then 45 degrees
        t0 = max(-2*s, 1.5)
        a, wa = panels(1, t0, 400)
        r, wt = panels(0, 30, 100)
        t = np.r_[np.exp(v), a, t0 + d*r]
        dt = np.r_[np.exp(v)*wv, wa, d*wt]
    g = np.exp((-0.5 - 1j*eps)*np.log(t) + 1j*t*t/4 + 1j*s*t)*dt
    return g.sum(), (1j*t*g).sum(), (-t*t*g).sum()

def fluxes(phi, dphi, s, eps):
    """Right- and left-going flux; far-field waves are good to O(s^-4)."""
    k = np.sqrt(s*s + 2*eps)
    D = (dphi + s/(2*k*k)*phi)/(1j*k)
    return k*abs(phi + D)**2/4, k*abs(phi - D)**2/4

print("Comparison equation phi''+(s^2+2eps)phi=0 (dimensionless)")
for eps in (-0.5, 0.0, 0.5):
    for s in (1.3, -1.3):
        f, df, ddf = f_integrals(s, eps)
        assert abs(ddf + 2j*s*df + (1j + 2*eps)*f) < 1e-9
    out = []
    for s in (20.0, -20.0):
        f, df, _ = f_integrals(s, eps)
        out += fluxes(f, 1j*s*f + df, s, eps)   # common phase exp(is^2/2) drops out
    g2 = abs(gamma(0.5 - 1j*eps))**2
    assert abs(out[0]/(g2*np.exp(np.pi*eps)) - 1) < 1e-4 and out[1] < 1e-8
    assert abs(out[2]/(2*np.pi) - 1) < 1e-4
    assert abs(out[3]/(g2*np.exp(-np.pi*eps)) - 1) < 1e-4
    assert abs(g2*np.cosh(np.pi*eps)/np.pi - 1) < 1e-12
    print(f" eps={eps:+.1f}: fluxes inc={out[2]:.5f} refl={out[3]:.5f} trans={out[0]:.5f}"
          f" |Gamma|^2={g2:.5f}")

# ---- (3) parabola by direct integration
for eps in (-2.0, -0.5, 0.0, 0.5, 1.0):
    s0 = 25.0
    k = np.sqrt(s0*s0 + 2*eps)
    y0 = np.array([1, 1j*k - s0/(2*k*k)], complex)/np.sqrt(k)       # unit outgoing flux
    sol = solve_ivp(lambda s, y: [y[1], -(s*s + 2*eps)*y[0]], (s0, -s0), y0,
                    method='DOP853', rtol=1e-10, atol=1e-12)
    inc, ref = fluxes(sol.y[0, -1], sol.y[1, -1], -s0, eps)
    TK = expit(2*np.pi*eps)
    assert abs(1/inc/TK - 1) < 1e-4 and abs(np.log(ref) + 2*np.pi*eps) < 2e-4
    print(f" parabola eps={eps:+.1f}: theta={-np.pi*eps:+.5f} T_ode={1/inc:.5e} T_Kemble={TK:.5e}")

# ---- (4) asymmetric Eckart barrier, eV and angstrom
V0, A, L, Temp = 0.20, 0.08, 0.25, 300.0
c = 2*C.m_p*C.e*1e-20/C.hbar**2                 # 2m/hbar^2 in 1/(eV A^2)
B = (np.sqrt(V0) + np.sqrt(V0 - A))**2
zs = (A + B)/(2*B)
xs = L*np.log(zs/(1 - zs))
def V(xx, exp=np.exp):
    z = 1/(1 + exp(-xx/L))
    return A*z + B*z*(1 - z)
mp.mp.dps = 30
V1, V2, V3, V4 = [float(mp.diff(lambda q: V(q, mp.exp), mp.mpf(xs), n)) for n in (1, 2, 3, 4)]
assert abs(V1) < 1e-12 and abs(V(xs) - V0) < 1e-13
hw = np.sqrt(-2*V2/c)
kap = c*hw/2                                    # m omega / hbar
alpha, beta = V3/(3*V2), V4/(12*V2)
Lam = L*np.sqrt(c*B)
dth = np.pi/(2*kap)*(3*beta/8 - 7*alpha**2/32)
assert abs(dth + np.pi/(8*Lam)) < 1e-10
theta = lambda E: np.pi*(Lam - L*np.sqrt(c*E) - L*np.sqrt(c*(E - A)))
def x_plus(E):
    z = zs + np.sqrt(complex(V0 - E)/B)
    return L*(np.log(z) - np.log(1 - z))
def theta_def(E):
    if E < V0:
        a = brentq(lambda q: V(q) - E, -30*L, xs, xtol=1e-14)
        b = brentq(lambda q: V(q) - E, xs, 30*L, xtol=1e-14)
        return quad(lambda q: np.sqrt(c*max(V(q) - E, 0)), a, b, epsabs=1e-11, limit=200)[0]
    xp = x_plus(E)
    assert xp.imag > 0 and abs(V(xp) - E) < 1e-12
    path = xp.real + 1j*xp.imag*np.linspace(0, 0.999, 200)
    assert np.all(np.abs(np.angle(E - V(path))) < 1.5)    # principal root is continuous
    return -2*quad(lambda t: np.sqrt(c*(E - V(xp.real + 1j*t))).real, 0, xp.imag,
                   epsabs=1e-11, limit=200)[0]
def theta_angle(E):
    ph, w = panels(-np.pi/2, np.pi/2, 8)
    z = zs + np.sqrt(complex(V0 - E)/B)*np.sin(ph)
    val = 2*(V0 - E)/hw*np.sum(w*np.cos(ph)**2*zs*(1 - zs)/(z*(1 - z)))
    assert abs(val.imag) < 1e-12
    return val.real
Etab = np.array([0.10, 0.15, 0.18, 0.20, 0.22, 0.25, 0.30])
for E in Etab[Etab != V0]:
    assert abs(theta_def(E) - theta(E)) < 1e-6 and abs(theta_angle(E) - theta(E)) < 1e-9
slope = (theta_def(V0 + 1e-3) - theta_def(V0 - 1e-3))/2e-3
assert abs(slope*hw/np.pi + 1) < 1e-4

# ---- (5) direct integration (RK4, backwards from a pure transmitted wave)
def scatter(E, mu, n):
    xg = np.linspace(25*L, -25*L, 2*n + 1)
    Vg, h, cm = V(xg), -50*L/n, c*mu
    k1, k2 = np.sqrt(cm*E), np.sqrt(cm*(E - A))
    p, q = np.ones_like(E, complex), 1j*k2
    for i in range(n):
        a, b, e = cm*(Vg[2*i] - E), cm*(Vg[2*i+1] - E), cm*(Vg[2*i+2] - E)
        q1 = a*p
        p2_, q2 = q + h/2*q1, b*(p + h/2*q)
        p3_, q3 = q + h/2*q2, b*(p + h/2*p2_)
        p4_, q4 = q + h*q3, e*(p + h*p3_)
        p, q = p + h/6*(q + 2*p2_ + 2*p3_ + p4_), q + h/6*(q1 + 2*q2 + 2*q3 + q4)
    inc, ref = abs(p + q/(1j*k1))**2/4, abs(p - q/(1j*k1))**2/4
    return k2/(k1*inc), ref/inc
kT = C.k*Temp/C.e
wn, ww = panels(0, np.sqrt(V0 - A + 30*kT), 8)  # E = A + w^2
Eth, wth = A + wn**2, 2*wn*ww
mus = np.array([1.0, 4.0, 9.0])
Ethr = A + 1e-4
Eall = np.r_[Etab, V0*np.ones(3), Ethr, Eth]
muall = np.r_[np.ones(7), mus, 1.0, np.ones(len(Eth))]
T, R = scatter(Eall, muall, 12500)
Tc, Rc = scatter(Eall[:11], muall[:11], 6250)
assert np.max(abs(T + R - 1)) < 1e-6
assert np.max(abs(Tc/T[:11] - 1)) < 1e-4 and np.max(abs(Rc/R[:11] - 1)) < 1e-4
thn = 0.5*np.log(R[:11]/T[:11])

print(f"Inputs: m=m_p={C.m_p:.6e} kg, V0={V0} eV, A={A} eV, L={L} A, T={Temp} K")
print(f" 2m/hbar^2={c:.3f} 1/(eV A^2), B={B:.5f} eV, z*={zs:.5f}, x*={xs:.5f} A")
print(f" V''={V2:.5f} eV/A^2, hbar*omega={hw*1e3:.3f} meV, m*omega/hbar={kap:.4f} 1/A^2")
print(f" alpha={alpha:.5f} 1/A, beta={beta:.5f} 1/A^2, Lambda={Lam:.5f}, delta_theta={dth:.5f}")
print(f" slope at top: numerical {slope:.3f}, -pi/(hbar omega) {-np.pi/hw:.3f} 1/eV")
E = 0.25
print(f" E=0.25 eV: x+={x_plus(E).real:.5f}{x_plus(E).imag:+.5f}i A, k1*L={L*np.sqrt(c*E):.5f},"
      f" k2*L={L*np.sqrt(c*(E-A)):.5f}")
print(f"  theta contour={theta_def(E):.6f} angle={theta_angle(E):.6f} closed={theta(E):.6f}")
print(" E/eV  th_parab   theta   th_num   T_Kemble  T_num     R_Kemble  R_num")
for i, E in enumerate(Etab):
    th = theta(E)
    assert abs(thn[i] - th) < 1.1*abs(dth)      # error stays of the O(hbar) size found at the top
    print(f" {E:.2f} {np.pi*(V0-E)/hw:+8.4f} {th:+8.4f} {thn[i]:+8.4f} {expit(-2*th):.3e}"
          f" {T[i]:.3e} {expit(2*th):.3e} {R[i]:.3e}")
for j, mu in enumerate(mus):
    pred = dth/np.sqrt(mu)
    assert abs(thn[7+j]/pred - 1) < 0.01        # next order is relative O(1/Lambda^2)
    print(f" top, mass x{mu:.0f}: th_num={thn[7+j]:.5f} delta_theta={pred:.5f}"
          f" T_num={T[7+j]:.5f} T_corr={expit(-2*pred):.5f}")
TKthr = expit(-2*theta(Ethr))
assert T[10]/TKthr < 0.8
print(f" threshold E=A+0.1 meV: T_Kemble={TKthr:.3e} T_num={T[10]:.3e} ratio={T[10]/TKthr:.3f}")

boltz = wth*np.exp(-(Eth - V0)/kT)/kT
k_num = np.sum(boltz*T[11:])
k_K = np.sum(boltz*expit(-2*theta(Eth)))
k_corr = np.sum(boltz*expit(-2*(theta(Eth) + dth)))
k_below = quad(lambda e: expit(-2*theta(e))*np.exp(-(e - V0)/kT)/kT, A, V0)[0]
k_above = quad(lambda e: expit(-2*theta(e))*np.exp(-(e - V0)/kT)/kT, V0, V0 + 40*kT)[0]
assert abs((k_below + k_above)/k_K - 1) < 1e-6
eta = hw/kT
k_par = eta/2/np.sin(eta/2)
k_parq = quad(lambda y: np.exp(-y - np.logaddexp(0, -2*np.pi*y/eta)), -60, 60,
              points=[0], limit=200)[0]
assert abs(k_parq/k_par - 1) < 1e-7
assert abs(k_corr/k_num - 1) < 0.01 and abs(k_K/k_num - 1) < 0.2
print(f"Thermal: kT={kT*1e3:.3f} meV, eta={eta:.4f}, T(eta=2pi)={hw*C.e/(2*np.pi*C.k):.1f} K")
print(f" kappa numerical={k_num:.4f}, Kemble={k_K:.4f}, Kemble+delta={k_corr:.4f}")
print(f" kappa parabolic={k_par:.4f}; Kemble parts: below={k_below:.4f}, above={k_above:.4f}")
print(f" no continuation: T=1 above {k_below+1:.4f}; T=1/2 above {k_below+0.5:.4f}")
print(f" ratios to numerical: Kemble {k_K/k_num:.4f}, corrected {k_corr/k_num:.4f},"
      f" parabolic {k_par/k_num:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Comparison equation phi''+(s^2+2eps)phi=0 (dimensionless)
 eps=-0.5: fluxes inc=6.28318 refl=6.02291 trans=0.26027 |Gamma|^2=1.25204
 eps=+0.0: fluxes inc=6.28319 refl=3.14160 trans=3.14159 |Gamma|^2=3.14159
 eps=+0.5: fluxes inc=6.28318 refl=0.26027 trans=6.02291 |Gamma|^2=1.25204
 parabola eps=-2.0: theta=+6.28319 T_ode=3.48733e-06 T_Kemble=3.48733e-06
 parabola eps=-0.5: theta=+1.57080 T_ode=4.14238e-02 T_Kemble=4.14238e-02
 parabola eps=+0.0: theta=-0.00000 T_ode=5.00000e-01 T_Kemble=5.00000e-01
 parabola eps=+0.5: theta=-1.57080 T_ode=9.58576e-01 T_Kemble=9.58576e-01
 parabola eps=+1.0: theta=-3.14159 T_ode=9.98136e-01 T_Kemble=9.98136e-01
Inputs: m=m_p=1.672622e-27 kg, V0=0.2 eV, A=0.08 eV, L=0.25 A, T=300.0 K
 2m/hbar^2=481.932 1/(eV A^2), B=0.62984 eV, z*=0.56351, x*=0.06385 A
 V''=-1.21936 eV/A^2, hbar*omega=71.136 meV, m*omega/hbar=17.1413 1/A^2
 alpha=-0.50807 1/A, beta=-2.47307 1/A^2, Lambda=4.35560, delta_theta=-0.09016
 slope at top: numerical -44.164, -pi/(hbar omega) -44.163 1/eV
 E=0.25 eV: x+=0.04821+0.25921i A, k1*L=2.74412, k2*L=2.26286
  theta contour=-2.046375 angle=-2.046375 closed=-2.046375
 E/eV  th_parab   theta   th_num   T_Kemble  T_num     R_Kemble  R_num
 0.10  +4.4163  +5.7928  +5.7024 9.299e-06 1.114e-05 1.000e+00 1.000e+00
 0.15  +2.2082  +2.4440  +2.3536 7.480e-03 8.950e-03 9.925e-01 9.911e-01
 0.18  +0.8833  +0.9161  +0.8256 1.380e-01 1.609e-01 8.620e-01 8.391e-01
 0.20  +0.0000  +0.0000  -0.0905 5.000e-01 5.451e-01 5.000e-01 4.549e-01
 0.22  -0.8833  -0.8549  -0.9454 8.468e-01 8.688e-01 1.532e-01 1.312e-01
 0.25  -2.2082  -2.0464  -2.1368 9.836e-01 9.863e-01 1.642e-02 1.374e-02
 0.30  -4.4163  -3.8473  -3.9378 9.995e-01 9.996e-01 4.550e-04 3.798e-04
 top, mass x1: th_num=-0.09046 delta_theta=-0.09016 T_num=0.54511 T_corr=0.54496
 top, mass x4: th_num=-0.04512 delta_theta=-0.04508 T_num=0.52254 T_corr=0.52252
 top, mass x9: th_num=-0.03006 delta_theta=-0.03005 T_num=0.51503 T_corr=0.51502
 threshold E=A+0.1 meV: T_Kemble=3.184e-08 T_num=1.901e-08 ratio=0.597
Thermal: kT=25.852 meV, eta=2.7517, T(eta=2pi)=131.4 K
 kappa numerical=1.4224, Kemble=1.3205, Kemble+delta=1.4220
 kappa parabolic=1.4024; Kemble parts: below=0.5220, above=0.7984
 no continuation: T=1 above 1.5220; T=1/2 above 1.0220
 ratios to numerical: Kemble 0.9284, corrected 0.9998, parabolic 0.9859
ALL CHECKS PASSED
```
